Dear colleague,

The charge formula for your doped double-gate film rests on a frozen potential drop. Lowering the electron density does not remove the resulting relative error, and when electrons are few, lowering the doping makes it worse.

**Premises and scaling**

Take a p-type film of thickness $t$ between two identical gates at the same potential. The $N_a$ acceptors per volume are all ionised, holes are neglected, and electrons follow Boltzmann statistics with a quasi-Fermi level constant across the film. Let $q>0$, let $\varepsilon$ be the absolute permittivity, and let $n_s$ be the electron density at the surface. Charges are magnitudes per gate and per area: $Q_m$ for electrons and $Q_d=qN_at/2$ for acceptors.

Measure distance from the midplane as $u=2x/t$ and potential as $\varphi=q(\psi-\psi_0)/kT$, with $\psi_0$ the midplane value. Poisson's equation becomes

$$\varphi''=2a\left[1+s\,e^{\varphi-\Delta}\right],\qquad a=\frac{q^2N_at^2}{8\varepsilon kT},\qquad s=\frac{n_s}{N_a},$$

where $\varphi(0)=\varphi'(0)=0$ and $\Delta=\varphi(1)$. Two groups remain, $a$ and $s$. Without electrons $\varphi=au^2$, so $a$ is the depletion drop in units of $kT/q$.

Gauss's law gives $\varphi'(1)=2a(1+m)$ with $m=Q_m/Q_d$. Multiplying Poisson's equation by $\varphi'$ and integrating gives

$$a(1+m)^2=\Delta+s\left(1-e^{-\Delta}\right).$$

The closure sets $\Delta=a$:

$$m(m+2)=s\,\frac{1-e^{-a}}{a},\qquad\text{or}\qquad Q_m(Q_m+2Q_d)=2\varepsilon kT\,n_s\left(1-e^{-a}\right).$$

**Few electrons: $s\to0$ at fixed $a$**

The closure gives $m\simeq s(1-e^{-a})/(2a)$. The full solution, to first order in $s$, is the integral of the electron density over the depletion parabola:

$$m\simeq sG,\qquad G=\int_0^1e^{-a(1-u^2)}du=\frac{D(\sqrt a)}{\sqrt a},$$

where $D(z)=e^{-z^2}\int_0^z e^{y^2}dy$ is Dawson's function. The ratio of closure to full charge is therefore

$$R(a)=\frac{1-e^{-a}}{2\sqrt a\,D(\sqrt a)}=\frac{\int_0^1u\,e^{-a(1-u^2)}du}{\int_0^1e^{-a(1-u^2)}du}=\langle u\rangle .$$

The ratio is the electrons' mean distance from the midplane, in units of the half thickness.

This also locates the error. Electrons raise the drop by $\Delta-a\simeq2am(1-\langle u\rangle)$, which is first order in $m$, like the terms the closure keeps.

The limits follow from the average:

- **Small $a$.** The weight is uniform at $a=0$, so $R=1/2$. The slope there is the covariance of $u$ and $u^2$, which is $1/4-1/6$. Hence $R\simeq1/2+a/12$.
- **Large $a$.** Near the surface the weight is $e^{-2a(1-u)}$, with mean depth $1/(2a)$. Hence $R\simeq1-1/(2a)$.

At every $a$ the slope $dR/da$ is the covariance of $u$ and $u^2$ under the weight. Both increase with $u$, so it is positive and $R$ rises steadily from 1/2 to 1. I place the crossover at $R=3/4$, which gives $a=$ 2.95.

**Many electrons: $s\to\infty$ at fixed $a$**

Write $\sigma=s(1-e^{-a})/a$. The closure, $m=\sqrt{1+\sigma}-1$, behaves as $\sigma/2-\sigma^2/8$ for small $\sigma$ and as $\sqrt\sigma-1$ for large $\sigma$.

In the full solution, let $c=se^{-\Delta}$ be the midplane electron density over $N_a$. Dropping the acceptor term gives the lower bound $\varphi\ge-2\ln\cos(\sqrt{ac}\,u)$. This must stay finite up to the surface, so $c<\pi^2/(4a)$ and $\Delta=\ln(s/c)$ grows without limit. Raising the midplane potential raises the potential everywhere, so $c$ increases with $s$, and $\Delta$ grows no faster than $\ln s$. The first integral then gives $m\simeq\sqrt{s/a}-1$, and

$$\frac{m_{\rm closure}}{m_{\rm full}}\simeq r-(1-r)\sqrt{a/s},\qquad r=\sqrt{1-e^{-a}} .$$

Equating the leading small-$s$ and large-$s$ forms locates the crossover in surface density:

$$n_{\rm full}=\frac{N_a}{D(\sqrt a)^2},\qquad n_{\rm closure}=\frac{4aN_a}{1-e^{-a}} .$$

Both tend to $4aN_a$ for large $a$. For small $a$ the first tends to $8\varepsilon kT/(q^2t^2)$, independent of doping, while the second tends to $4N_a$.

**Low doping: the order of limits**

Since $e^{\varphi-\Delta}\le1$, Poisson's equation gives $\Delta\le a(1+s)$. When this bound is small the electron density is nearly uniform and $m\simeq s$, whereas the closure gives $\sqrt{1+s}-1$. Thus

$$\frac{m_{\rm closure}}{m_{\rm full}}\simeq\frac{1}{1+\sqrt{1+n_s/N_a}} .$$

The value 1/2 requires $n_s\ll N_a$ as well as small $a$. For $1\ll s\ll1/a$ the ratio falls as $1/\sqrt s$, and for $s\gg1/a$ it settles at $\sqrt a$.

If $N_a\to0$ at fixed $n_s$, the closure charge tends to $(qt/2)\sqrt{N_an_s}$ and vanishes. The full charge is at least $(qn_st/2)e^{-a(1+s)}$, which stays finite because $as$ does not depend on doping.

**Your film**

For silicon with $t=$ 15 nm, $N_a=$ 10¹⁸ cm⁻³ and $T=$ 150 K, I use the compiled static dielectric constant 11.7 (Ioffe Institute, 300 K) and assume that it holds at your temperature. Then $a=$ 3.37, a depletion drop of 43.5 mV.

The film lies just above the crossover, with $R=$ 0.778. The leading small-$a$ form gives 0.780 and the leading large-$a$ form 0.851. For many electrons the ratio tends to 0.983.

At $n_s=$ 10¹⁶ cm⁻³, the first-order electron density per gate is 1.38 × 10⁹ cm⁻², against 1.08 × 10⁹ cm⁻² from the closure.

Because $a\propto N_at^2/T$, you reach $R=3/4$ by changing one quantity at a time, with $\varepsilon$ held fixed:

- thickness to 14.0 nm,
- doping to 8.77 × 10¹⁷ cm⁻³, or
- temperature to 171 K.

To reach a given small $Q_m$, the closure needs $n_s$ larger by $1/R$, hence a surface potential higher by $\delta V=(kT/q)\ln(1/R)$. The total charge is the same, so the gate-insulator drop is the same and the gate voltage shifts by $\delta V$ too. In the limit $s\to0$ this shift does not depend on $Q_m$, and it stays below $(kT/q)\ln2=$ 8.96 mV.

At your thickness and temperature, the doping dependence is:

| $N_a$ (cm⁻³) | $a$ | $R$ | $\delta V$ (mV) | $n_{\rm full}$ (cm⁻³) | $n_{\rm closure}$ (cm⁻³) |
|---|---|---|---|---|---|
| 10¹⁵ | 0.00337 | 0.500 | 8.95 | 2.98 × 10¹⁷ | 4.01 × 10¹⁵ |
| 10¹⁷ | 0.337 | 0.529 | 8.24 | 4.61 × 10¹⁷ | 4.71 × 10¹⁷ |
| 10¹⁸ | 3.37 | 0.778 | 3.25 | 8.74 × 10¹⁸ | 1.39 × 10¹⁹ |
| 10¹⁹ | 33.7 | 0.985 | 0.200 | 1.31 × 10²¹ | 1.35 × 10²¹ |

In the first row the closure leaves its linear regime at a surface density more than ten times too low. Take $n_s=$ 10¹⁶ cm⁻³ there: the drop is at most 0.037 in units of $kT/q$, so the electrons are nearly uniform, and the low-doping formula gives a charge ratio of 0.23. That is well below the 1/2 that the small-$a$ limit of $R$ alone would suggest.